**Mean vertical absorption energy of two displaced parabolas**

The program tests $M=E_0+\omega_e^2\Delta Q^2/2+[\hbar(\omega_e^2-\omega_g^2)/4\omega_g]\coth(\hbar\omega_g/2kT)$ for the normalised lineshape, that is, the cross section divided by the photon energy. Here $\omega_g$ and $\omega_e$ are the ground and excited frequencies, $\Delta Q$ is the mass-weighted displacement, $E_0$ is the energy between the minima and $T$ is the temperature. Both oscillators are diagonalised on a grid, and the moments of the full Franck–Condon stick spectrum are compared with the formulas for the mean and variance, for stiffer, softer and equal excited frequencies. Further assertions cover the classical limit, the zero-phonon energy, the photon-energy weighting of the raw cross section, the leading cubic shift and the moments of a two-mode Jahn–Teller model. For rough parameters in the regime of the nitrogen-vacancy centre in diamond, the thermal term is 2.60 meV at 0 K, 3.05 meV at 300 K and 4.66 meV at 600 K. The output also shows that, for the rough values assumed, two neglected effects each change the mean between 0 and 300 K by at least as much as the growth of this term: thermal expansion, and a cubic term in the ground surface alone. If the excited surface has the same cubic term about its own minimum, the cubic contribution to this change is much smaller, about 0.1 meV or less.

## Verification by program

```python
"""Mean vertical absorption energy between two displaced parabolas.

Result under test, for the normalised lineshape (cross section / photon energy):
  M = E0 + we^2 dQ^2/2 + hbar (we^2 - wg^2)/(4 wg) * coth(hbar wg / 2kT)
wg, we : angular frequencies of ground and excited parabola
dQ     : displacement of the minima, mass-weighted, amu^(1/2) Angstrom
E0     : energy between the two minima;  T : temperature of the ground state
Energies are in eV inside the program. KIN = hbar^2/(amu Angstrom^2) in eV,
so that w^2 Q^2/2 = (hbar w)^2 Q^2/(2 KIN).
The independent road is a sum over all Franck-Condon sticks, obtained by
diagonalising both Hamiltonians on a grid.
"""
import numpy as np
from scipy import constants as sc

KB = sc.k / sc.e
AMU = sc.physical_constants["atomic mass constant"][0]
KIN = sc.hbar**2 / (AMU * sc.angstrom**2) / sc.e

# Rough values in the regime of the NV- centre in diamond
E0, HW_G, HW_E, DQ = 1.95, 0.065, 0.070, 0.65

GRID = np.linspace(-4.5, 4.5, 301)
STEP = GRID[1] - GRID[0]
diff = np.subtract.outer(np.arange(GRID.size), np.arange(GRID.size))
safe = np.where(diff == 0, 1, diff)
KINETIC = KIN / (2 * STEP**2) * np.where(
    diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(diff) / safe**2)


def levels(hw, shift=0.0, cubic=0.0):
    """Eigenvalues and eigenvectors of one oscillator on the grid."""
    potential = hw**2 * (GRID - shift)**2 / (2 * KIN) + cubic * GRID**3
    return np.linalg.eigh(KINETIC + np.diag(potential))


def populations(energies, temp):
    if temp == 0:
        p = np.zeros(energies.size)
        p[0] = 1.0
        return p
    p = np.exp(-(energies - energies[0]) / (KB * temp))
    return p / p.sum()


def sticks(hw_g, hw_e, dq, temp, cubic=0.0):
    """Stick energies, stick weights and thermal <Q^2>."""
    eg, vg = levels(hw_g, 0.0, cubic)
    ee, ve = levels(hw_e, dq)
    p = populations(eg, temp)
    weights = (ve.T @ vg)**2 * p[None, :]
    energies = E0 + ee[:, None] - eg[None, :]
    q2 = np.sum(p * (GRID**2 @ vg**2))
    return energies, weights, q2


def coth(hw, temp):
    return 1.0 if temp == 0 else 1 / np.tanh(hw / (2 * KB * temp))


def thermal_term(hw_g, hw_e, temp):
    return (hw_e**2 - hw_g**2) / (4 * hw_g) * coth(hw_g, temp)


def relaxation(hw_e, dq):
    return hw_e**2 * dq**2 / (2 * KIN)


def mean_formula(hw_g, hw_e, dq, temp):
    return E0 + relaxation(hw_e, dq) + thermal_term(hw_g, hw_e, temp)


def variance_formula(hw_g, hw_e, dq, temp):
    q2 = KIN / (2 * hw_g) * coth(hw_g, temp)
    return ((hw_e**2 * dq / KIN)**2 * q2
            + 0.5 * ((hw_e**2 - hw_g**2) / KIN)**2 * q2**2)


# Moments of the stick spectrum against the formulas, varied parameters
for hw_g, hw_e, dq, temp in [
        (0.065, 0.070, 0.65, 0), (0.065, 0.070, 0.65, 300),
        (0.065, 0.070, 0.65, 600), (0.065, 0.040, 0.65, 300),
        (0.040, 0.080, 0.30, 300), (0.065, 0.040, 0.00, 600),
        (0.065, 0.065, 0.65, 100), (0.065, 0.065, 0.65, 600)]:
    en, wt, q2 = sticks(hw_g, hw_e, dq, temp)
    mean = np.sum(wt * en)
    var = np.sum(wt * (en - mean)**2)
    assert abs(mean - mean_formula(hw_g, hw_e, dq, temp)) < 1e-7
    assert abs(var - variance_formula(hw_g, hw_e, dq, temp)) < 1e-7
    assert abs(q2 - KIN / (2 * hw_g) * coth(hw_g, temp)) < 1e-7

# Classical limit of the thermal term, at kT = 5 hbar wg
hot = 5 * HW_G / KB
en, wt, _ = sticks(HW_G, 0.040, DQ, hot)
term_sticks = np.sum(wt * en) - E0 - relaxation(0.040, DQ)
classical = KB * hot / 2 * ((0.040 / HW_G)**2 - 1)
assert abs(term_sticks / classical - 1) < 0.01   # next order is 0.3 percent

# Zero-phonon energy and its distance from the mean at zero temperature
zpl = E0 + levels(HW_E, DQ)[0][0] - levels(HW_G)[0][0]
assert abs(zpl - E0 - (HW_E - HW_G) / 2) < 1e-8
en, wt, _ = sticks(HW_G, HW_E, DQ, 0)
gap_zero = np.sum(wt * en) - zpl
excess = (HW_E - HW_G)**2 / (4 * HW_G)
assert abs(gap_zero - relaxation(HW_E, DQ) - excess) < 1e-7

print("INPUTS (rough, NV- regime)")
print(f"E0 = {E0:.3f} eV; dQ = {DQ:.2f} amu^0.5 Angstrom")
print(f"hbar wg = {HW_G*1e3:.1f} meV; hbar we = {HW_E*1e3:.1f} meV")
print(f"hbar^2/(amu Angstrom^2) = {KIN*1e3:.4f} meV")
print("TEMPERATURE-INDEPENDENT PARTS")
print(f"we^2 dQ^2/2 = {relaxation(HW_E, DQ)*1e3:.2f} meV")
print(f"classical vertical energy = {E0+relaxation(HW_E, DQ):.5f} eV")
print(f"prefactor of coth = {thermal_term(HW_G, HW_E, 0)*1e3:.4f} meV")
print(f"zero-phonon energy = {zpl:.5f} eV")
print(f"mean minus zero-phonon energy, 0 K = {gap_zero*1e3:.3f} meV")
print(f"  of which hbar(we-wg)^2/(4wg) = {excess*1e3:.4f} meV")

print("TABLE: T(K), coth, <Q^2>(amu A^2), term(meV), growth from 0 K(meV),")
print("       M formula(eV), M sticks(eV), rms width(meV)")
for temp in (0, 100, 300, 600):
    en, wt, q2 = sticks(HW_G, HW_E, DQ, temp)
    mean = np.sum(wt * en)
    width = np.sqrt(np.sum(wt * (en - mean)**2))
    term = thermal_term(HW_G, HW_E, temp)
    growth = term - thermal_term(HW_G, HW_E, 0)
    print(f"{temp:4d} {coth(HW_G, temp):.5f} {q2:.5f} {term*1e3:.4f} "
          f"{growth*1e3:.4f} {mean_formula(HW_G, HW_E, DQ, temp):.6f} "
          f"{mean:.6f} {width*1e3:.2f}")

print("NEGLECTED OR EASILY CONFUSED EFFECTS")
# Raw cross section carries an extra factor of photon energy
raw_shift = {}
for temp in (0, 300):
    en, wt, _ = sticks(HW_G, HW_E, DQ, temp)
    mean = np.sum(wt * en)
    raw_shift[temp] = np.sum(wt * en**2) / mean - mean
    expected = (variance_formula(HW_G, HW_E, DQ, temp)
                / mean_formula(HW_G, HW_E, DQ, temp))
    assert abs(raw_shift[temp] - expected) < 1e-7
    print(f"raw cross-section mean minus M, {temp} K = "
          f"{raw_shift[temp]*1e3:.2f} meV")

# Peak of the band after Gaussian broadening, compared with its mean
SIGMA = 0.040
keep = wt > 1e-9
axis = np.arange(1.7, 2.8, 0.0005)
band = np.exp(-(axis[:, None] - en[keep])**2 / (2 * SIGMA**2)) @ wt[keep]
peak = axis[np.argmax(band)]
assert mean - peak > thermal_term(HW_G, HW_E, 300)
print(f"Gaussian broadening used for the peak, sigma = {SIGMA*1e3:.0f} meV")
print(f"mean minus peak, 300 K = {(mean-peak)*1e3:.1f} meV")

# Cubic term in the ground surface: a set fraction of harmonic energy at dQ
FRACTION = 0.05
cubic = FRACTION * HW_G**2 / (2 * KIN * DQ)
cubic_shift = {}
for temp in (0, 300):
    en0, wt0, q2 = sticks(HW_G, HW_E, DQ, temp)
    en1, wt1, _ = sticks(HW_G, HW_E, DQ, temp, cubic)
    cubic_shift[temp] = np.sum(wt1 * en1) - np.sum(wt0 * en0)
    leading = 3 * cubic * DQ * q2 * (HW_E / HW_G)**2
    # leading order in the cubic constant; next order is of percent size
    assert abs(cubic_shift[temp] / leading - 1) < 0.05
print(f"cubic/harmonic energy at Q = dQ: {FRACTION*100:.0f} percent")
print(f"cubic shift of M, 300 K = {cubic_shift[300]*1e3:.2f} meV")
print(f"  its growth from 0 K = "
      f"{(cubic_shift[300]-cubic_shift[0])*1e3:.2f} meV")

# Thermal expansion, rough diamond values
PRESSURE_SHIFT, BULK, LINEAR_EXPANSION = 6e-3, 440.0, 1e-4
expansion = -PRESSURE_SHIFT * BULK * 3 * LINEAR_EXPANSION
print(f"rough pressure shift = {PRESSURE_SHIFT*1e3:.0f} meV/GPa; "
      f"bulk modulus = {BULK:.0f} GPa")
print(f"rough linear expansion 0 to 300 K = {LINEAR_EXPANSION:.0e}")
print(f"expansion shift 0 to 300 K = {expansion*1e3:.2f} meV")

# One more lattice mode, slightly softened by the excitation
HW_SOFT, SOFTENING = 0.030, 0.01
soft = [thermal_term(HW_SOFT, HW_SOFT * (1 - SOFTENING), t) for t in (0, 300)]
print(f"extra mode {HW_SOFT*1e3:.0f} meV, softened "
      f"{SOFTENING*100:.0f} percent: growth 0 to 300 K = "
      f"{(soft[1]-soft[0])*1e3:.3f} meV")

# Linear Jahn-Teller coupling: two equal modes, two electronic components
E_JT, NMAX = 0.040, 16
ladder = np.diag(np.sqrt(np.arange(1, NMAX)), 1)
coord = (ladder + ladder.T) / np.sqrt(2)
one, two = np.eye(NMAX), np.eye(2)
number = np.arange(NMAX)
vib = HW_G * (np.add.outer(number, number).ravel() + 1.0)
initial = np.repeat(vib, 2)
force = np.sqrt(2 * E_JT * HW_G)
pauli_z, pauli_x = np.diag([1.0, -1.0]), np.array([[0.0, 1.0], [1.0, 0.0]])
h_jt = np.diag(initial) + force * (
    np.kron(np.kron(coord, one), pauli_z)
    + np.kron(np.kron(one, coord), pauli_x))
e_jt, v_jt = np.linalg.eigh(h_jt)
pop = np.exp(-(initial - initial.min()) / (KB * 300))
pop /= pop.sum()
w_jt = v_jt**2 * pop[:, None]
d_jt = e_jt[None, :] - initial[:, None]
jt_mean = np.sum(w_jt * d_jt)
jt_var = np.sum(w_jt * d_jt**2) - jt_mean**2
assert abs(jt_mean) < 1e-9
assert abs(jt_var - 2 * E_JT * HW_G * coth(HW_G, 300)) < 1e-9
total = np.sqrt(jt_var + variance_formula(HW_G, HW_E, DQ, 300))
print(f"rough Jahn-Teller energy = {E_JT*1e3:.0f} meV")
print(f"Jahn-Teller shift of M below {1e-6:.0e} meV: {abs(jt_mean) < 1e-9}")
print(f"Jahn-Teller rms width, 300 K = {np.sqrt(jt_var)*1e3:.1f} meV")
print(f"total rms width with it, 300 K = {total*1e3:.1f} meV")

print("all assertions hold")
```

It prints:

```
INPUTS (rough, NV- regime)
E0 = 1.950 eV; dQ = 0.65 amu^0.5 Angstrom
hbar wg = 65.0 meV; hbar we = 70.0 meV
hbar^2/(amu Angstrom^2) = 4.1802 meV
TEMPERATURE-INDEPENDENT PARTS
we^2 dQ^2/2 = 247.63 meV
classical vertical energy = 2.19763 eV
prefactor of coth = 2.5962 meV
zero-phonon energy = 1.95250 eV
mean minus zero-phonon energy, 0 K = 247.724 meV
  of which hbar(we-wg)^2/(4wg) = 0.0962 meV
TABLE: T(K), coth, <Q^2>(amu A^2), term(meV), growth from 0 K(meV),
       M formula(eV), M sticks(eV), rms width(meV)
   0 1.00000 0.03216 2.5962 0.0000 2.200224 2.200224 136.68
 100 1.00106 0.03219 2.5989 0.0028 2.200227 2.200227 136.75
 300 1.17609 0.03782 3.0533 0.4571 2.200681 2.200681 148.23
 600 1.79510 0.05772 4.6604 2.0642 2.202288 2.202288 183.18
NEGLECTED OR EASILY CONFUSED EFFECTS
raw cross-section mean minus M, 0 K = 8.49 meV
raw cross-section mean minus M, 300 K = 9.98 meV
Gaussian broadening used for the peak, sigma = 40 meV
mean minus peak, 300 K = 36.7 meV
cubic/harmonic energy at Q = dQ: 5 percent
cubic shift of M, 300 K = 3.36 meV
  its growth from 0 K = 0.51 meV
rough pressure shift = 6 meV/GPa; bulk modulus = 440 GPa
rough linear expansion 0 to 300 K = 1e-04
expansion shift 0 to 300 K = -0.79 meV
extra mode 30 meV, softened 1 percent: growth 0 to 300 K = -0.136 meV
rough Jahn-Teller energy = 40 meV
Jahn-Teller shift of M below 1e-06 meV: True
Jahn-Teller rms width, 300 K = 78.2 meV
total rms width with it, 300 K = 167.6 meV
all assertions hold
```
